**Triangular voltage sweep: ionic area against mobile charge**

For sweep rate α, mobile charge Q and oxide capacitance C per unit area, the area under the gate current minus the ion-free current, plotted against gate voltage V, is α times the change of σ₀(V + Qθ/C) − σ₀(V). Here σ₀ is the ion-free gate charge and θ is the ion centroid measured from the gate, divided by the oxide thickness. For a full crossing that ends where the low-frequency capacitance is close to C, the area is nearly αQ. The program solves ion drift-diffusion with Poisson's equation through oxide and silicon, and asserts that the running area agrees with this formula, using an analytic silicon charge, for up, down, slow-ion, doubled-rate and incomplete-crossing sweeps. It also asserts ion conservation, the induced-current formula, continuity of total current, the thermal wall-layer formula and the flat-baseline formula. The output shows 98.3 % of the charge recovered with the ion-free baseline and 61.3 % with a flat baseline at αC. The missing 1.72 % is divided between ion layers at the walls (0.89 %) and the silicon response (0.84 %), apart from rounding and a small cross term. The printed peak heights and positions, and the centroid and recovered fraction of the stuck ions, carry grid and time-step errors of up to a few percent.

## Numerical check

```python
"""Triangular voltage sweep of a metal-oxide-silicon capacitor with mobile ions.

Result under test: with sweep rate alpha, ion charge Q per area and oxide
capacitance C per area, the area under (current - ion-free current) against
gate voltage V, divided by alpha, is the change of
    sigma0(V + Q*theta/C) - sigma0(V),
where theta = (ion centroid measured from the gate)/(oxide thickness) and
sigma0(V) is the ion-free gate charge. For a full crossing that ends where the
low-frequency capacitance is close to C, this is nearly Q.

Method: implicit drift-diffusion of ions coupled to Poisson's equation through
oxide and silicon. Internal units: nm, V, s, elementary charges.
V is measured from the ion-free flat-band voltage.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import solve_banded

# ---------- chosen and rough typical parameters ----------
temperature = 523.0            # K
thickness = 100.0              # nm
ion_density = 5e11 * 1e-14     # per nm^2
acceptors = 1e15 * 1e-21       # per nm^3
gate_area = 0.01               # cm^2
alpha = 0.05                   # V/s
v_max = 10.0                   # V
k_oxide, k_silicon = 3.9, 11.7
gap = 1.06                     # eV, silicon near 523 K, rough
mass_n, mass_p = 1.09, 1.15    # density-of-states masses, rough
mobility_prefactor, activation = 1.0, 0.66   # cm^2/Vs and eV, rough

vt = sc.k * temperature / sc.e
eps_unit = sc.epsilon_0 / sc.e * 1e-9        # elementary charges/(V nm)
eps_ox, eps_si = k_oxide * eps_unit, k_silicon * eps_unit
c_ox = eps_ox / thickness


def band_density(mass):
    """Effective density of states per nm^3."""
    value = 2 * (2 * np.pi * mass * sc.m_e * sc.k * temperature / sc.h**2)**1.5
    return value * 1e-27


n_c, n_v = band_density(mass_n), band_density(mass_p)
n_i = np.sqrt(n_c * n_v) * np.exp(-gap / (2 * vt))
p0 = acceptors / 2 + np.sqrt(acceptors**2 / 4 + n_i**2)
n0 = n_i**2 / p0
mobility = mobility_prefactor * np.exp(-activation / vt)

# ---------- grid: fine at both oxide walls and at the silicon surface ----------
half = 1.1**np.arange(50)
half *= thickness / 2 / half.sum()
oxide_cells = np.concatenate([half, half[::-1]])
silicon_cells = 1.08**np.arange(100)
silicon_cells *= 2500.0 / silicon_cells.sum()
cells = np.concatenate([oxide_cells, silicon_cells])
x = np.concatenate([[0.0], np.cumsum(cells)])
nodes = len(x)
surface = len(oxide_cells)
middle = surface // 2
in_oxide = np.arange(nodes - 1) < surface
link = np.where(in_oxide, eps_ox, eps_si) / cells


def node_widths(mask):
    width = np.zeros(nodes)
    width[:-1] += 0.5 * cells * mask
    width[1:] += 0.5 * cells * mask
    return width


w_ox, w_si = node_widths(in_oxide), node_widths(~in_oxide)
mass_term = np.where(w_ox > 0, w_ox, 1.0)


def ion_flux(phi, ions, diffusivity):
    """Exponentially fitted flux on each cell and its derivatives."""
    u = (phi[:-1] - phi[1:]) / vt
    u = np.where(np.abs(u) < 1e-10, 1e-10, u)
    b_plus, b_minus = u / np.expm1(u), -u / np.expm1(-u)
    slope = b_plus * (1 - b_minus) / u
    g = diffusivity * in_oxide / cells
    flux = g * (ions[:-1] * b_minus - ions[1:] * b_plus)
    d_phi = g * (ions[:-1] * (slope + 1) - ions[1:] * slope) / vt
    return flux, g * b_minus, g * b_plus, d_phi


def advance(phi, ions, voltage, dt, diffusivity):
    """One implicit time step, solved by Newton iteration."""
    phi, old, ions = phi.copy(), ions, ions.copy()
    for _ in range(100):
        holes, electrons = p0 * np.exp(-phi / vt), n0 * np.exp(phi / vt)
        flux, a, b, s = ion_flux(phi, ions, diffusivity)
        disp = link * (phi[:-1] - phi[1:])
        charge = w_ox * ions + w_si * (holes - electrons - acceptors)
        res = np.zeros(2 * nodes)
        res[2:-2:2] = disp[1:] - disp[:-1] - charge[1:-1]
        res[0], res[2 * nodes - 2] = phi[0] - voltage, phi[-1]
        balance = mass_term * (ions - old)
        balance[:-1] += dt * flux
        balance[1:] -= dt * flux
        res[1::2] = balance
        ab = np.zeros((6, 2 * nodes))
        diag = np.ones(nodes)
        diag[1:-1] = (link[1:] + link[:-1]
                      + (w_si * (holes + electrons))[1:-1] / vt)
        ab[2, 0::2] = diag
        ab[0, 4::2] = -link[1:]
        ab[4, 0:2 * nodes - 4:2] = -link[:-1]
        ab[1, 3:2 * nodes - 1:2] = -w_ox[1:-1]
        diag_ion = mass_term.copy()
        diag_ion[:-1] += dt * a
        diag_ion[1:] += dt * b
        ab[2, 1::2] = diag_ion
        ab[0, 3::2] = -dt * b
        ab[4, 1:2 * nodes - 2:2] = -dt * a
        own = np.zeros(nodes)
        own[:-1] += dt * s
        own[1:] += dt * s
        ab[3, 0::2] = own
        ab[1, 2::2] = -dt * s
        ab[5, 0:2 * nodes - 2:2] = -dt * s
        delta = solve_banded((3, 2), ab, -res, check_finite=False)
        biggest = np.max(np.abs(delta[0::2]))
        scale = min(1.0, 0.3 / max(biggest, 1e-300))
        phi += scale * delta[0::2]
        ions += scale * delta[1::2]
        moved = np.sum(w_ox * np.abs(delta[1::2]))
        if biggest < 1e-7 and moved < 1e-6 * ion_density:
            return phi, ions
    raise RuntimeError("Newton iteration did not converge")


def diffusivity_of(mu):
    """nm^2/s from a mobility in cm^2/Vs."""
    return mu * vt * 1e14


def sweep(state, volts, dt, mu):
    """Follow the capacitor through the list of gate voltages."""
    phi, ions = state
    d_ion = diffusivity_of(mu)
    rows = []
    for k, voltage in enumerate(volts):
        if k > 0:
            phi, ions = advance(phi, ions, voltage, dt, d_ion)
        disp = link * (phi[:-1] - phi[1:])
        rows.append([disp[0] - w_ox[0] * ions[0],
                     np.sum(w_ox * ions * x) / (ion_density * thickness),
                     phi[surface], disp[middle],
                     ion_flux(phi, ions, d_ion)[0][middle],
                     np.sum(w_ox * ions)])
    names = ["gate", "theta", "psi", "mid_disp", "mid_flux", "total"]
    out = dict(zip(names, np.array(rows).T))
    out["state"] = (phi, ions)
    return out


def soak(density):
    """Spread ions evenly, let them relax at 0 V, then go to -v_max."""
    phi = np.zeros(nodes)
    ions = np.where(w_ox > 0, density / thickness, 0.0)
    for k in range(21):
        phi, ions = advance(phi, ions, 0.0, 1e-6 * 2**k,
                            diffusivity_of(mobility))
    down = np.linspace(0, -v_max, 251)
    return sweep((phi, ions), down, 0.8, mobility)["state"]


volts = np.linspace(-v_max, v_max, 501)
dv = volts[1] - volts[0]
dt = dv / alpha
free = sweep(soak(0.0), volts, dt, mobility)
start = soak(ion_density)
up = sweep(start, volts, dt, mobility)
down = sweep(up["state"], volts[::-1], dt, mobility)
mu_slow, mu_stuck = 2.5e-12, 2e-14
slow = sweep(start, volts, dt, mu_slow)
slow_double = sweep(start, volts, dt / 2, mu_slow)
stuck = sweep(start, volts, dt, mu_stuck)

# ---------- analytic silicon: first integral of Poisson-Boltzmann ----------
psi_table = np.linspace(-0.9, 0.9, 36001)
v = psi_table / vt
energy = p0 * (np.expm1(-v) + v) + n0 * (np.expm1(v) - v)
d_table = np.sign(v) * np.sqrt(2 * eps_si * vt * np.maximum(energy, 0))
v_table = psi_table + d_table / c_ox


def sigma0(voltage):
    return np.interp(voltage, v_table, d_table)


error_free = np.max(np.abs(free["gate"] - sigma0(volts)))
assert error_free < 1e-3 * np.max(np.abs(free["gate"]))


def running_area(run, step_time, direction=1):
    """Area under excess current against V up to each voltage."""
    base = free["gate"][::direction]
    current = np.diff(run["gate"]) / step_time
    baseline = np.diff(base) / step_time
    excess = current - baseline
    return np.concatenate([[0], np.cumsum(excess * direction * dv)]), excess


def predicted(run, direction=1):
    grid = volts[::direction]
    bracket = sigma0(grid + ion_density * run["theta"] / c_ox) - sigma0(grid)
    return bracket - bracket[0]


recovered, peaks = {}, {}
cases = [("up", up, dt, 1), ("down", down, dt, -1), ("slow", slow, dt, 1),
         ("double", slow_double, dt / 2, 1), ("stuck", stuck, dt, 1)]
worst_area = 0.0
for name, run, step_time, direction in cases:
    area, excess = running_area(run, step_time, direction)
    rate = direction * dv / step_time
    gap_area = np.max(np.abs(area / rate - predicted(run, direction)))
    worst_area = max(worst_area, gap_area / ion_density)
    recovered[name] = area[-1] / abs(rate) / ion_density
    k = np.argmax(np.abs(excess))
    peaks[name] = (0.5 * (volts[::direction][k] + volts[::direction][k + 1]),
                   excess[k])
    assert np.max(np.abs(run["total"] / ion_density - 1)) < 1e-5
    # induced-current formula and continuity of total current
    current = np.diff(run["gate"]) / step_time
    induced = (c_ox * (rate - np.diff(run["psi"]) / step_time)
               + ion_density * np.diff(run["theta"]) / step_time)
    through_middle = np.diff(run["mid_disp"]) / step_time + run["mid_flux"][1:]
    assert np.max(np.abs(current - induced)) < 1e-3 * c_ox * alpha
    assert np.max(np.abs(current - through_middle)) < 1e-3 * c_ox * alpha
assert worst_area < 2e-3

assert abs(recovered["up"] - 1) < 0.03
assert abs(recovered["down"] - recovered["up"]) < 1e-3
assert abs(recovered["slow"] - recovered["up"]) < 2e-3
assert abs(recovered["double"] - recovered["up"]) < 2e-3
assert recovered["stuck"] < 0.7
assert peaks["slow"][0] > peaks["up"][0]

# ---------- thermal ion layers at the two walls ----------
field_step = ion_density / eps_ox


def layer_distance(bulk_field):
    return 2 * vt / field_step * np.log(1 + field_step / (2 * bulk_field))


field_start = abs(up["mid_disp"][0]) / eps_ox
field_end = up["mid_disp"][-1] / eps_ox
layer_start = up["theta"][0] * thickness
layer_end = (1 - up["theta"][-1]) * thickness
assert abs(layer_start / layer_distance(field_start) - 1) < 0.02
assert abs(layer_end / layer_distance(field_end) - 1) < 0.02

# ---------- where the missing charge goes ----------
window = sigma0(v_max + ion_density / c_ox) - sigma0(v_max)
loss_silicon = 1 - window / ion_density
loss_layers = (layer_start + layer_end) / thickness
assert abs(1 - recovered["up"] - loss_silicon - loss_layers) < 1e-3

# ---------- flat baseline alpha*C instead of the ion-free curve ----------
flat = np.sum(np.diff(up["gate"]) - c_ox * dv) / ion_density
psi_change = up["psi"][-1] - up["psi"][0]
theta_change = up["theta"][-1] - up["theta"][0]
assert abs(flat - (theta_change - c_ox * psi_change / ion_density)) < 1e-4

# ---------- neglected effects ----------
electron_surface = n0 * np.exp(up["psi"][-1] / vt)
field_wall = (field_end + field_step) * 1e9          # V/m
barrier, tunnel_mass = 3.1 * sc.e, 0.4 * sc.m_e      # rough
slope_fn = 4 * np.sqrt(2 * tunnel_mass) * barrier**1.5 / (3 * sc.e * sc.hbar)
pre_fn = sc.e**3 * sc.m_e / (8 * np.pi * sc.h * tunnel_mass * barrier)
log_j = (np.log10(pre_fn * field_wall**2 * 1e-4)
         - slope_fn / field_wall / np.log(10))
to_c = sc.e * 1e14                                   # C/cm^2 per e/nm^2
to_pa = to_c * gate_area * 1e12                      # pA per e/(nm^2 s)
base_pa = alpha * c_ox * to_pa
dark = (eps_ox / eps_si) * 1.0 / thickness
leak_ohm = v_max / (0.01 * base_pa * 1e-12)
c_lf = np.diff(free["gate"]) / dv / c_ox
q_nc = ion_density * to_c * 1e9

print(f"Temperature: {temperature:.0f} K; kT/q: {vt*1e3:.2f} mV")
print(f"Oxide thickness: {thickness:.0f} nm; gate area: {gate_area} cm2")
print(f"Relative permittivity, oxide: {k_oxide}; silicon: {k_silicon}")
print(f"Sweep: {-v_max:.0f} to {v_max:.0f} V at {alpha*1e3:.0f} mV/s")
print(f"Acceptor density: {acceptors*1e21:.2e} cm^-3")
print(f"Silicon gap used (rough): {gap} eV")
print(f"Intrinsic density: {n_i*1e21:.2e} cm^-3")
print(f"Ion mobility (rough): {mobility:.2e} cm2/Vs")
print(f"Ion transit time at 1 V: {(thickness*1e-7)**2/mobility:.2e} s")
print(f"Oxide capacitance: {c_ox*to_c*1e9:.2f} nF/cm2")
print(f"Mobile ion density put in: {ion_density*1e14:.3e} cm^-2")
print(f"Mobile charge Q put in: {q_nc:.2f} nC/cm2")
print(f"Q/C: {ion_density/c_ox:.3f} V")
print(f"Flat level alpha*C*area: {base_pa:.2f} pA")
print(f"Lowest ion-free C_lf/C: {c_lf.min():.3f}")
print(f"Ion-free C_lf/C at +{v_max:.0f} V: {c_lf[-1]:.4f}")
print(f"Ideal area alpha*Q*area: {alpha*ion_density*to_pa:.2f} pA V")
print(f"Simulated area: {recovered['up']*alpha*ion_density*to_pa:.2f} pA V")
print(f"Recovered charge: {recovered['up']*q_nc:.2f} nC/cm2")
print(f"Recovered density: {recovered['up']*ion_density*1e14:.3e} cm^-2")
print(f"Recovered fraction, up sweep: {recovered['up']:.4f}")
print(f"Recovered fraction, down sweep: {recovered['down']:.4f}")
print(f"Excess peak, up: {peaks['up'][1]*to_pa:.2f} pA"
      f" at {peaks['up'][0]:.2f} V")
print(f"Slow ions, mobility: {mu_slow:.1e} cm2/Vs")
print(f"Slow ions, excess peak: {peaks['slow'][1]*to_pa:.2f} pA"
      f" at {peaks['slow'][0]:.2f} V")
print(f"Slow ions, recovered fraction: {recovered['slow']:.4f}")
print(f"Slow ions, doubled rate, fraction: {recovered['double']:.4f}")
print(f"Stuck ions, mobility: {mu_stuck:.1e} cm2/Vs")
print(f"Stuck ions, final centroid/d: {stuck['theta'][-1]:.3f}")
print(f"Stuck ions, recovered fraction: {recovered['stuck']:.3f}")
print(f"Largest area mismatch, all runs: {worst_area:.1e} of Q")
print(f"Ion layer at gate, simulated: {layer_start:.3f} nm;"
      f" formula: {layer_distance(field_start):.3f} nm")
print(f"Ion layer at silicon, simulated: {layer_end:.3f} nm;"
      f" formula: {layer_distance(field_end):.3f} nm")
print(f"Loss from ion layers: {loss_layers*100:.2f} %")
print(f"Loss from silicon response: {loss_silicon*100:.2f} %")
print(f"Total loss: {(1-recovered['up'])*100:.2f} %")
print(f"Surface potential change over sweep: {psi_change:.3f} V")
print(f"Recovered fraction with flat baseline: {flat:.3f}")
print(f"Surface electrons / band density: {electron_surface/n_c:.3f}")
print(f"Oxide field at silicon wall, end of up sweep: {field_wall*1e-8:.2f} MV/cm")
print(f"log10 of zero-temperature tunnel formula in A/cm2 (not the actual current): {log_j:.0f}")
print(f"Capacitance drop from 1 nm dark layer: {dark*100:.2f} %")
print(f"Leak resistance for 1 % of flat level at +{v_max:.0f} V:"
      f" {leak_ohm:.1e} ohm")
print("ALL CHECKS PASSED")
```

Output:

```
Temperature: 523 K; kT/q: 45.07 mV
Oxide thickness: 100 nm; gate area: 0.01 cm2
Relative permittivity, oxide: 3.9; silicon: 11.7
Sweep: -10 to 10 V at 50 mV/s
Acceptor density: 1.00e+15 cm^-3
Silicon gap used (rough): 1.06 eV
Intrinsic density: 5.35e+14 cm^-3
Ion mobility (rough): 4.37e-07 cm2/Vs
Ion transit time at 1 V: 2.29e-04 s
Oxide capacitance: 34.53 nF/cm2
Mobile ion density put in: 5.000e+11 cm^-2
Mobile charge Q put in: 80.11 nC/cm2
Q/C: 2.320 V
Flat level alpha*C*area: 17.27 pA
Lowest ion-free C_lf/C: 0.650
Ion-free C_lf/C at +10 V: 0.9906
Ideal area alpha*Q*area: 40.05 pA V
Simulated area: 39.37 pA V
Recovered charge: 78.73 nC/cm2
Recovered density: 4.914e+11 cm^-2
Recovered fraction, up sweep: 0.9828
Recovered fraction, down sweep: 0.9828
Excess peak, up: 66.04 pA at 0.34 V
Slow ions, mobility: 2.5e-12 cm2/Vs
Slow ions, excess peak: 21.75 pA at 1.98 V
Slow ions, recovered fraction: 0.9828
Slow ions, doubled rate, fraction: 0.9828
Stuck ions, mobility: 2.0e-14 cm2/Vs
Stuck ions, final centroid/d: 0.192
Stuck ions, recovered fraction: 0.186
Largest area mismatch, all runs: 1.3e-05 of Q
Ion layer at gate, simulated: 0.442 nm; formula: 0.443 nm
Ion layer at silicon, simulated: 0.446 nm; formula: 0.447 nm
Loss from ion layers: 0.89 %
Loss from silicon response: 0.84 %
Total loss: 1.72 %
Surface potential change over sweep: 0.877 V
Recovered fraction with flat baseline: 0.613
Surface electrons / band density: 0.169
Oxide field at silicon wall, end of up sweep: 1.18 MV/cm
log10 of zero-temperature tunnel formula in A/cm2 (not the actual current): -80
Capacitance drop from 1 nm dark layer: 0.33 %
Leak resistance for 1 % of flat level at +10 V: 5.8e+13 ohm
ALL CHECKS PASSED
```
